# Mittag-Leffler decay of a sinusoidal acid pattern under time-fractional subdiffusion: test program

```python
"""
Result under test: for Caputo subdiffusion D_t^alpha c = K c_xx, 0 < alpha < 1,
the pattern c = 1 + m cos(kx) keeps its shape and its amplitude is multiplied by
A(t) = E_alpha(-z), z = kappa t^alpha, kappa = K k^2 (Mittag-Leffler function),
with the late tail A = 1/(Gamma(1-alpha) z).
alpha: order; K: generalized diffusivity (nm^2/s^alpha); k: wavenumber (1/nm);
cutoff: rate b (1/s) at which long waiting times are exponentially suppressed.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

mp.mp.dps = 90
rng = np.random.default_rng(12345)


def ml_series(alpha, z, beta=1):
    """Defining series of E_{alpha,beta}(-z), summed in high precision."""
    total, n = mp.mpf(0), 0
    a, x = mp.mpf(alpha), mp.mpf(z)
    while True:
        term = (-x)**n * mp.rgamma(a * n + beta)
        total += term
        if n > 20 and abs(term) < mp.mpf(10)**(-35):
            return float(total)
        n += 1


def ml_cut(alpha, z):
    """E_alpha(-z) as a positive mixture of exponentials, r = exp(y)."""
    step = 0.04
    y = np.arange(-90.0, 60.0, step)
    scaled_time = z**(1 / alpha)
    ra = np.exp(alpha * y)
    weight = ra / (ra**2 + 2 * ra * np.cos(np.pi * alpha) + 1)
    decay = np.exp(-np.minimum(np.exp(y) * scaled_time, 700.0))
    return np.sin(np.pi * alpha) / np.pi * step * np.sum(weight * decay)


def laplace_amplitude(alpha, kappa, t, cutoff=0.0):
    """Numerical Laplace inversion, with the variable shifted by the cutoff."""
    with mp.workdps(30):
        a, q, b = mp.mpf(alpha), mp.mpf(kappa), mp.mpf(cutoff)

        def transform(s):
            phi = s**a - b**a
            return phi / ((s - b) * (phi + q))
        value = mp.invertlaplace(transform, mp.mpf(t), method='talbot')
        return float(mp.re(value) * mp.exp(-b * t))


def finite_difference(alpha, K, pitch, m, t_end, n_time=500, n_x=48):
    """Real-space solution; piecewise-linear history in the Caputo integral."""
    t = t_end * (np.arange(n_time + 1) / n_time)**((2 - alpha) / alpha)
    x = np.arange(n_x) * pitch / n_x
    eye = np.eye(n_x)
    lap = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / (pitch / n_x)**2
    u = 1 + m * np.cos(2 * np.pi * x / pitch)
    increments = np.zeros((n_time, n_x))
    for n in range(1, n_time + 1):
        w = ((t[n] - t[:n])**(1 - alpha) - (t[n] - t[1:n + 1])**(1 - alpha))
        w /= gamma(2 - alpha) * np.diff(t[:n + 1])
        history = w[:-1] @ increments[:n - 1]
        new = np.linalg.solve(w[-1] * eye - K * lap, w[-1] * u - history)
        increments[n - 1] = new - u
        u = new
    return x, u


def stable_waits(alpha, size):
    """Positive random waits whose Laplace transform is exp(-s^alpha)."""
    u = rng.uniform(0, np.pi, size)
    e = rng.exponential(size=size)
    return (np.sin(alpha * u) / np.sin(u)**(1 / alpha)
            * (np.sin((1 - alpha) * u) / e)**((1 - alpha) / alpha))


def random_walk(alpha, times, n_walkers, cutoff=0.0):
    """Positions, in hops, at the given times; unit hops to left or right."""
    found = np.zeros((len(times), n_walkers))
    index = np.arange(n_walkers)
    clock, position = np.zeros(n_walkers), np.zeros(n_walkers)
    while index.size:
        wait = stable_waits(alpha, index.size)
        if cutoff > 0:
            bad = np.flatnonzero(rng.random(index.size) > np.exp(-cutoff * wait))
            while bad.size:
                trial = stable_waits(alpha, bad.size)
                wait[bad] = trial
                bad = bad[rng.random(bad.size) > np.exp(-cutoff * trial)]
        later = clock + wait
        for j, t in enumerate(times):
            hit = (clock <= t) & (later > t)
            found[j, index[hit]] = position[hit]
        keep = later <= max(times)
        index, clock = index[keep], later[keep]
        position = position[keep] + 2 * rng.integers(0, 2, index.size) - 1
    return found


# ---------- inputs of the example ----------
alpha, pitch, m = 0.6, 80.0, 0.6
t_bake, rms, T_bake = 60.0, 20.0, 383.0
k = 2 * np.pi / pitch
K = rms**2 * gamma(1 + alpha) / (2 * t_bake**alpha)
kappa = K * k**2
D = rms**2 / (2 * t_bake)
times = [6.0, 60.0, 600.0, 6000.0]


def amplitude(t):
    return ml_cut(alpha, kappa * t**alpha)


def tail(t):
    return 1 / (gamma(1 - alpha) * kappa * t**alpha)


# ---------- series, cut integral, Laplace inversion ----------
for t in times:
    reference = ml_series(alpha, kappa * t**alpha)
    assert abs(amplitude(t) / reference - 1) < 1e-8
    assert abs(laplace_amplitude(alpha, kappa, t) / reference - 1) < 1e-7

# ---------- transport equation solved on a real-space grid ----------
fd_values = []
for t in (60.0, 6000.0):
    x, u = finite_difference(alpha, K, pitch, m, t)
    fd = 2 * np.mean(u * np.cos(k * x)) / m
    fd_values.append(fd)
    assert abs(fd / amplitude(t) - 1) < 0.01       # grid error of both steps
    assert np.max(np.abs(u - 1 - m * fd * np.cos(k * x))) < 1e-9

# ---------- early and late laws ----------
z_small, z_large = 1e-4, 200.0
assert abs((1 - ml_series(alpha, z_small)) * gamma(1 + alpha) / z_small - 1) < 1e-3
excess = ml_cut(alpha, z_large) - 1 / (gamma(1 - alpha) * z_large)
assert abs(excess / (-1 / (gamma(1 - 2 * alpha) * z_large**2)) - 1) < 0.03

# ---------- microscopic walk: continuum limit and displacement law ----------
ka, n_walkers = 0.25, 40000
eps = ka**2 / 2
walk_times = [(z / eps)**(1 / alpha) for z in (1.0, 4.0)]
hops = random_walk(alpha, walk_times, n_walkers)
walk_A = np.cos(ka * hops).mean(axis=1)
for value, z in zip(walk_A, (1.0, 4.0)):
    assert abs(value - ml_series(alpha, z)) < 0.02  # sampling and finite hop
msd_ratio = np.mean(hops[1]**2) * gamma(1 + alpha) / walk_times[1]**alpha
assert abs(msd_ratio - 1) < 0.05

# ---------- a cutoff of long waits removes the tail ----------
walk_cut = 3 / walk_times[1]
cut_hops = random_walk(alpha, [walk_times[1]], n_walkers, walk_cut)
cut_A = np.cos(ka * cut_hops[0]).mean()
cut_theory = laplace_amplitude(alpha, eps, walk_times[1], walk_cut)
assert abs(cut_A - cut_theory) < 0.02
assert walk_A[1] - cut_A > 0.03
b = 1 / 600.0
assert kappa > b**alpha
t_far = 60000.0
far_law = (kappa * np.exp(-b * t_far) * t_far**(-1 - alpha)
           / (b * (kappa - b**alpha)**2 * abs(gamma(-alpha))))
assert abs(laplace_amplitude(alpha, kappa, t_far, b) / far_law - 1) < 0.06

# ---------- hop-number density and the origin of the tail ----------
coefficients = [(-1)**n * mp.rgamma(1 - mp.mpf(alpha) * (n + 1)) / mp.factorial(n)
                for n in range(450)][::-1]


def hop_integral(lo, hi, z, n=100):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    v = lo + (hi - lo) * (nodes + 1) / 2
    density = np.array([float(mp.polyval(coefficients, mp.mpf(q))) for q in v])
    return (hi - lo) / 2 * np.sum(weights * density * np.exp(-z * v))


z_end = kappa * times[-1]**alpha
assert abs(hop_integral(0, 8, 0.0) - 1) < 1e-8
assert abs(hop_integral(0, 8, z_end) / amplitude(times[-1]) - 1) < 1e-7
v_slow = 3 / z_end
slow_population = hop_integral(0, v_slow, 0.0)
slow_share = hop_integral(0, v_slow, z_end) / amplitude(times[-1])
assert slow_share > 0.9 and slow_population < 0.2

# ---------- time average of the modulation ----------
averages = []
for t in (60.0, 600.0):
    direct = quad(lambda w: ml_cut(alpha, kappa * t**alpha * w)
                  * w**(1 / alpha - 1) / alpha, 0, 1)[0]
    formula = ml_series(alpha, kappa * t**alpha, 2)
    assert abs(direct / formula - 1) < 1e-6
    averages.append((t, formula, (1 - np.exp(-D * k**2 * t)) / (D * k**2 * t)))

# ---------- comparison with normal diffusion ----------
t_cross = brentq(lambda t: amplitude(t) - np.exp(-D * k**2 * t), 1.0, 60.0)
assert amplitude(t_cross / 2) < np.exp(-D * k**2 * t_cross / 2)
t_one_sub = brentq(lambda t: amplitude(t) - 0.01, 60.0, 1e7)
t_one_normal = np.log(100) / (D * k**2)
slope = np.log(amplitude(6060.0) / amplitude(5940.0)) / np.log(6060 / 5940)

# ---------- neglected effects, rough inputs ----------
loss_rate, quencher, hop_nm = 1e-3, 0.2, 1.0
E_act, T_room, warm_time, delay = 1.0, 296.0, 3.0, 600.0
kB_eV = constants.k / constants.e


def clock_rate(T):
    return np.exp(-E_act / kB_eV * (1 / T - 1 / T_bake))


effective = quad(lambda t: clock_rate(T_bake - (T_bake - T_room)
                 * np.exp(-t / warm_time)), 0, t_bake, limit=200)[0]
delay_equivalent = delay * clock_rate(T_room)
profile = 1 + m * np.cos(np.linspace(0, 2 * np.pi, 201)) - quencher
assert profile.min() > 0
m_quenched = (profile.max() - profile.min()) / (profile.max() + profile.min())
hop_error = 1 - (1 - np.cos(k * hop_nm)) / ((k * hop_nm)**2 / 2)
acid_density, film, line_length = 0.05, 40.0, 80.0
n_acid = int(round(acid_density * film * line_length * pitch))
noise = np.sqrt(2 / n_acid)
samples = [2 * np.mean(np.cos(rng.uniform(0, 2 * np.pi, n_acid)))
           for _ in range(500)]
assert abs(np.std(samples) / noise - 1) < 0.15

# ---------- output ----------
print(f"order alpha = {alpha}; pitch = {pitch:.0f} nm; modulation m = {m}")
print(f"bake = {t_bake:.0f} s at {T_bake:.0f} K; rms displacement = {rms:.0f} nm")
print(f"wavenumber k = {k:.5f} 1/nm")
print(f"K = {K:.3f} nm^2/s^0.6; kappa = {kappa:.5f} s^-0.6")
print(f"matched normal D = {D:.3f} nm^2/s = {D * 1e-14:.2e} cm^2/s")
print(f"Gamma(1+alpha) = {gamma(1 + alpha):.4f}; Gamma(1-alpha) = {gamma(1 - alpha):.4f}")
print(f"characteristic time kappa^(-1/alpha) = {kappa**(-1 / alpha):.1f} s")
print("t (s) | z | A subdiffusive | tail formula | A normal")
for t in times:
    print(f"{t:.0f} | {kappa * t**alpha:.3f} | {amplitude(t):.4f} | "
          f"{tail(t):.4f} | {np.exp(-D * k**2 * t):.3e}")
print(f"curves cross at {t_cross:.1f} s")
print(f"1% amplitude: subdiffusive {t_one_sub:.0f} s, normal {t_one_normal:.0f} s")
print(f"log-log slope of A at 6000 s = {slope:.4f}")
print(f"grid solution A: 60 s {fd_values[0]:.4f}, 6000 s {fd_values[1]:.4f}")
print(f"walk A at z=1: {walk_A[0]:.4f}; formula {ml_series(alpha, 1):.4f}")
print(f"walk A at z=4: {walk_A[1]:.4f}; formula {ml_series(alpha, 4):.4f}")
print(f"walk mean square displacement / formula = {msd_ratio:.3f}")
print(f"walk with cutoff, z=4, bt=3: {cut_A:.4f}; formula {cut_theory:.4f}")
print(f"slow acids at 6000 s: scaled hop number v < {v_slow:.3f}")
print(f"  their rms displacement is below {np.sqrt(6) / k:.1f} nm")
print(f"  population {100 * slow_population:.1f} %, share of A {100 * slow_share:.1f} %")
for t, sub, normal in averages:
    print(f"time-averaged A to {t:.0f} s: subdiffusive {sub:.4f}, normal {normal:.4f}")
print("Neglected effects (rough inputs):")
for t in times[1:]:
    print(f"cutoff time 600 s: A({t:.0f} s) = {laplace_amplitude(alpha, kappa, t, b):.3e}")
print(f"acid loss {loss_rate:.0e} 1/s: left at 60 s {np.exp(-loss_rate * 60):.3f}, "
      f"at 6000 s {np.exp(-loss_rate * 6000):.4f}")
print(f"K doubled: A(60 s) = {ml_cut(alpha, 2 * kappa * 60**alpha):.4f}")
print(f"quencher {quencher:.1f} of mean acid: m = {m_quenched:.3f}")
print(f"hop length {hop_nm:.0f} nm: kappa lowered by {100 * hop_error:.3f} %")
print(f"clock: activation {E_act:.1f} eV, room {T_room:.0f} K, warm-up {warm_time:.0f} s")
print(f"  effective bake {effective:.1f} s, A = {amplitude(effective):.4f}")
print(f"  {delay:.0f} s delay at room = {delay_equivalent:.3f} s of bake")
print(f"acid density {acid_density} 1/nm^3; film {film:.0f} nm; line {line_length:.0f} nm")
print(f"  acids counted {n_acid}; noise of relative modulation {noise:.4f}")
print(f"  modulation m*A: 60 s {m * amplitude(60.0):.4f}, 6000 s {m * amplitude(6000.0):.4f}")
print("done: every assertion held")
```

Running it gives:

```
order alpha = 0.6; pitch = 80 nm; modulation m = 0.6
bake = 60 s at 383 K; rms displacement = 20 nm
wavenumber k = 0.07854 1/nm
K = 15.319 nm^2/s^0.6; kappa = 0.09450 s^-0.6
matched normal D = 3.333 nm^2/s = 3.33e-14 cm^2/s
Gamma(1+alpha) = 0.8935; Gamma(1-alpha) = 2.2182
characteristic time kappa^(-1/alpha) = 51.0 s
t (s) | z | A subdiffusive | tail formula | A normal
6 | 0.277 | 0.7488 | 1.6282 | 8.839e-01
60 | 1.102 | 0.3858 | 0.4090 | 2.912e-01
600 | 4.388 | 0.1087 | 0.1027 | 4.386e-06
6000 | 17.471 | 0.0263 | 0.0258 | 2.637e-54
curves cross at 36.7 s
1% amplitude: subdiffusive 29527 s, normal 224 s
log-log slope of A at 6000 s = -0.6111
grid solution A: 60 s 0.3862, 6000 s 0.0264
walk A at z=1: 0.4160; formula 0.4133
walk A at z=4: 0.1176; formula 0.1195
walk mean square displacement / formula = 1.016
walk with cutoff, z=4, bt=3: 0.0049; formula 0.0029
slow acids at 6000 s: scaled hop number v < 0.172
  their rms displacement is below 31.2 nm
  population 8.0 %, share of A 94.8 %
time-averaged A to 60 s: subdiffusive 0.5434, normal 0.5745
time-averaged A to 600 s: subdiffusive 0.2155, normal 0.0811
Neglected effects (rough inputs):
cutoff time 600 s: A(60 s) = 3.192e-01
cutoff time 600 s: A(600 s) = 1.912e-02
cutoff time 600 s: A(6000 s) = 1.075e-07
acid loss 1e-03 1/s: left at 60 s 0.942, at 6000 s 0.0025
K doubled: A(60 s) = 0.2152
quencher 0.2 of mean acid: m = 0.750
hop length 1 nm: kappa lowered by 0.051 %
clock: activation 1.0 eV, room 296 K, warm-up 3 s
  effective bake 52.4 s, A = 0.4088
  600 s delay at room = 0.081 s of bake
acid density 0.05 1/nm^3; film 40 nm; line 80 nm
  acids counted 12800; noise of relative modulation 0.0125
  modulation m*A: 60 s 0.2315, 6000 s 0.0158
done: every assertion held
```
